# Greatest depth of a narrow slot in (110) silicon

A slot opened along $\langle 112\rangle$ on a (110) wafer becomes enclosed by $\{111\}$ planes as it deepens. I derive the depth at which these planes stop it, and from that the length of mask opening needed to etch through the wafer.

## Premises

1. **Crystal.** The crystal is cubic, so the direction $[hkl]$ is normal to the plane $(hkl)$. Its front face is (110). Until Step 7 I treat the wafer as a half-space.
2. **Mask.** An inert mask covers the front face. It has one rectangular opening of length $L$ and width $w<L$, with its long edges along $[\bar 112]$.
3. **Rate.** Let $\mathbf n$ be the unit normal of a surface element, pointing from the cavity into the solid. The etch rate $R(\mathbf n)$ is a continuous function of $\mathbf n$, independent of position and time. I assume that it vanishes for the eight $\{111\}$ normals and is positive for every other orientation.
4. **Motion.** The cavity follows the Wulff–Jaccodine construction for a convex hollow. Each plane that touches the opening without cutting it advances along its normal at the rate $R(\mathbf n)$, and the cavity is the part of the wafer that lies behind all of these planes.

The results belong to this model of the etch.

I put the origin at the centre of the opening, with $x$ along the slot, $y$ across it and $z$ pointing down into the wafer. The opening is then $|x|\le L/2$, $|y|\le w/2$, $z=0$. The touching plane with normal $\mathbf n$ starts at a distance $h(\mathbf n)$ from the origin, where $h$ is the largest value of $\mathbf n\cdot\mathbf r$ on the opening. A linear function on a rectangle takes its largest value at a corner, so

$$h(\mathbf n)=\frac{L}{2}|n_x|+\frac{w}{2}|n_y|. \tag{1}$$

By premise 4, the cavity $K(t)$ at time $t$ consists of the points with $z\ge 0$ that satisfy

$$\mathbf n\cdot\mathbf r\le h(\mathbf n)+R(\mathbf n)\,t\qquad\text{for every }\mathbf n. \tag{2}$$

## Step 1. The {111} normals in the slot frame

In cubic components my axes are

$$\mathbf e_x=\frac{[\bar 112]}{\sqrt6},\qquad \mathbf e_y=\frac{[\bar 11\bar 1]}{\sqrt3},\qquad \mathbf e_z=\frac{[\bar 1\bar 10]}{\sqrt2}.$$

Their mutual scalar products vanish and $\mathbf e_x\times\mathbf e_y=\mathbf e_z$, so the frame is orthonormal and right-handed. I obtain the components of each $\{111\}$ normal by projecting it on these axes. For $\mathbf c_+=[\bar 1\bar 11]/\sqrt3$, for example,

$$\mathbf c_+\cdot\mathbf e_x=\frac{1-1+2}{\sqrt{18}}=\frac{\sqrt2}{3},\qquad \mathbf c_+\cdot\mathbf e_y=\frac{1-1-1}{3}=-\frac13,\qquad \mathbf c_+\cdot\mathbf e_z=\frac{1+1}{\sqrt6}=\frac{\sqrt6}{3}.$$

The same projection for the other normals, followed by (1), gives this table.

| Normal | Cubic components | $(n_x,n_y,n_z)$ | $h(\mathbf n)$ |
|---|---|---|---|
| $\pm\mathbf a$ | $\pm[\bar 11\bar 1]/\sqrt3$ | $\pm(0,1,0)$ | $w/2$ |
| $\pm\mathbf b$ | $\pm[\bar 111]/\sqrt3$ | $\pm(2\sqrt2,1,0)/3$ | $(2\sqrt2L+w)/6$ |
| $\mathbf c_+$ | $[\bar 1\bar 11]/\sqrt3$ | $(\sqrt2,-1,\sqrt6)/3$ | $(\sqrt2L+w)/6$ |
| $\mathbf c_-$ | $[\bar 1\bar 1\bar 1]/\sqrt3$ | $(-\sqrt2,1,\sqrt6)/3$ | $(\sqrt2L+w)/6$ |

The normals $\pm\mathbf a$ and $\pm\mathbf b$ have no $z$ component, so they belong to vertical planes. I call the first pair the side walls and the second pair the end walls. The normals $\mathbf c_\pm$ point obliquely downward and belong to the inclined end facets. The remaining two normals, $-\mathbf c_\pm$, point obliquely upward and have the same $h$ as $\mathbf c_\pm$.

## Step 2. The planes that do not move

For a $\{111\}$ normal $R=0$, so the time drops out of (2). At every time, each point of the cavity therefore obeys the inequalities

$$|y|\le \frac w2, \tag{3}$$

$$|2\sqrt2\,x+y|\le \sqrt2\,L+\frac w2, \tag{4}$$

$$|\sqrt2\,x-y|+\sqrt6\,z\le \frac{\sqrt2\,L+w}{2}. \tag{5}$$

These come from $\pm\mathbf a$, $\pm\mathbf b$ and $\mathbf c_\pm$ in turn. I have multiplied the last two by 3 and merged each pair of inequalities by means of an absolute value.

The upward normals $-\mathbf c_\pm$ give (5) with $-\sqrt6\,z$ in place of $\sqrt6\,z$. For $z\ge0$ this follows from (5) itself and adds no condition. Inequalities (3) to (5), together with $z\ge 0$, define a convex polyhedron $P$ that contains $K(t)$ for all $t$.

## Step 3. The deepest points of the polyhedron

Inequalities (3) and (4) do not contain $z$, so the bound on the depth comes from (5). Solving it for $z$ gives

$$z\le D-\frac{|\sqrt2\,x-y|}{\sqrt6},\qquad D=\frac{\sqrt2\,L+w}{2\sqrt6}. \tag{6}$$

The subtracted term is non-negative, so no point of $P$ lies deeper than $D$. The term vanishes on the line $y=\sqrt2\,x$, $z=D$, where the two inclined facets meet. I call this line the keel. Its direction is

$$\frac{\mathbf e_x+\sqrt2\,\mathbf e_y}{\sqrt3}=\frac{[\bar 110]}{\sqrt2}.$$

I still have to check that the keel lies inside the vertical walls. On it, $|2\sqrt2\,x+y|=3|y|$, which is at most $3w/2$ between the side walls. Condition (4) then holds if $w\le\sqrt2\,L$, and premise 2 ensures this. The keel thus runs from one side wall to the other, and the greatest depth of $P$ is $D$.

## Step 4. The etch fills the polyhedron

So far $D$ is an upper bound. To show that the cavity approaches it, I must rule out that some other orientation halts the etch earlier.

I take a point $\mathbf r$ with $z\ge0$ that satisfies (3) to (5) strictly, and define

$$g(\mathbf n)=\mathbf n\cdot\mathbf r-h(\mathbf n).$$

By (2), the point belongs to the cavity once $g(\mathbf n)\le R(\mathbf n)\,t$ for all $\mathbf n$. Directions with $g<0$ meet this condition from the start. The other directions form a set $S$ on the unit sphere, and if $S$ is empty there is nothing to prove.

Since $g$ is continuous, $S$ is closed and hence compact. It contains none of the eight $\{111\}$ normals, because $g$ is negative there by my choice of $\mathbf r$. By premise 3 and the extreme value theorem, $R$ has a positive minimum $R_{\min}$ on $S$. Also $g\le|\mathbf r|$, because $h\ge0$. Hence

$$t\ge\frac{|\mathbf r|}{R_{\min}}\quad\Longrightarrow\quad g(\mathbf n)\le R(\mathbf n)\,t\quad\text{for all }\mathbf n.$$

Every such point is therefore etched out in a finite time. This includes each point $(0,0,z)$ with $0\le z<D$. The right side of (2) does not decrease with time, so the cavity does not shrink, and its depth tends to $D$. Splitting the fraction in (6), I have the result

$$\boxed{\,D=\frac{L}{2\sqrt3}+\frac{w}{2\sqrt6}=\frac{L}{2\sqrt3}\left(1+\frac{w}{\sqrt2\,L}\right)\,} \tag{7}$$

For a narrow slot, $w/L\to0$, this becomes

$$D_0=\frac{L}{2\sqrt3}. \tag{8}$$

The finite width adds the fraction $w/(\sqrt2\,L)$ to $D_0$. The rates of the orientations that do etch appear in neither formula.

## Step 5. The slope of the end facets

At fixed $y$, inequality (5) confines $x$ between two lines,

$$x_-=-\frac L2-\frac{w/2-y}{\sqrt2}+\sqrt3\,z,\qquad x_+=\frac L2+\frac{w/2+y}{\sqrt2}-\sqrt3\,z. \tag{9}$$

Each line moves inward by $\sqrt3$ per unit of depth. In the plane of the slot, each facet therefore rises at an angle $\theta$ given by

$$\tan\theta=\frac1{\sqrt3},\qquad\theta=\frac\pi6,$$

that is, at 30°. Equation (8) is the depth $(L/2)\tan\theta$ of a symmetric V with opening $L$.

The dihedral angle $\beta$ between a facet and the wafer surface follows from $\cos\beta=\mathbf c_\pm\cdot\mathbf e_z=\sqrt6/3$. This gives $\tan\beta=1/\sqrt2$, or $\beta$ = 35.26°. The two angles differ because the facet is steepest along $[001]$, whose components in my frame are $(\sqrt2,-1,0)/\sqrt3$. A unit step along the slot advances by $\sqrt{2/3}$ in that direction, so

$$\tan\theta=\sqrt{\frac23}\,\tan\beta=\frac1{\sqrt3},$$

in agreement with (9).

The same direction gives me a check on (7). By (1), the extent of the opening along $[001]$ is $W=(\sqrt2\,L+w)/\sqrt3$. Two planes that descend at the angle $\beta$ from the ends of this span meet at the depth

$$\frac W2\tan\beta=\frac{\sqrt2\,L+w}{2\sqrt6}=D.$$

## Step 6. The length of the slot at a given depth

Before I use $x_+-x_-$ as the length of the cavity, I need to know how far down the vertical end walls extend. At the positive end, (4) requires

$$x\le x_b=\frac L2+\frac{w/2-y}{2\sqrt2}.$$

This wall bounds the cavity where $x_b<x_+$. Inserting (9) and collecting terms turns that condition into

$$\sqrt3\,z<\frac{w/2+3y}{2\sqrt2}.$$

The right side is largest at $y=w/2$, where it equals $w/\sqrt2$. The end wall therefore stops at the depth

$$z_b=\frac{w}{\sqrt6}. \tag{10}$$

The other end behaves in the same way, because (3) to (5) are unchanged under $(x,y)\to(-x,-y)$.

For $z_b\le z<D$, a horizontal section of $P$ is then a parallelogram bounded by the side walls and the inclined facets. Its width is $w$, and by (9) its length along the slot is

$$\ell(z)=x_+-x_-=L+\frac w{\sqrt2}-2\sqrt3\,z=2\sqrt3\,(D-z). \tag{11}$$

## Step 7. The condition for a through-slot

I now give the wafer a thickness $T>z_b$. I assume that its back face carries an inert film, which cuts the cavity off at $z=T$ and starts no new etching planes.

If $D<T$, Step 3 shows that the slot stays blind however long I etch. If $D>T$, Step 4 shows that it reaches the film in a finite time. Setting $D=T$ in (7) gives the threshold length

$$L_{\min}=2\sqrt3\,T-\frac w{\sqrt2}. \tag{12}$$

For $L>L_{\min}$, equation (11) gives the limiting length of the exit on the back face:

$$\ell(T)=L-L_{\min}. \tag{13}$$

## Numerical illustration

I take a (110) wafer of thickness $T$ = 500 µm and an opening of width $w$ = 20 µm. By (10) the vertical end walls stop at a depth of 8.16 µm, so the condition $T>z_b$ of Step 7 is met.

The narrow-slot formula (8) puts the threshold at $2\sqrt3\,T$ = 1732 µm. With the width included, (12) gives $L_{\min}$ = 1718 µm.

An opening of length 1500 µm lies below this threshold. By (7) its depth tends to 437.1 µm, which leaves 62.9 µm of silicon under the keel.

An opening of length 2000 µm lies above the threshold. For it, (8) gives $D_0$ = 577.4 µm. The width adds 0.71 percent, so that $D$ = 581.4 µm, which exceeds the wafer thickness. In the model this slot passes through the 500 µm wafer, and by (13) its exit tends to a parallelogram 20 µm wide and 282 µm long.